# Common Lattice Constant and Stability of a Strain-Balanced Bilayer: a numerical check

```python
"""Strain-balanced bilayer: the minimum over the shared in-plane constant a of
    E(a) = A1 t1 e1^2 + A2 t2 e2^2,   e_i = (a - a_i)/a_i,   t_i fixed, is
    a0 = (A1 t1 a1 a2^2 + A2 t2 a2 a1^2)/(A1 t1 a2^2 + A2 t2 a1^2).
a_i: free lattice constants (nm); t_i: thicknesses (nm);
A_i = C11 + C12 - 2 C12^2/C11: (001) biaxial modulus (GPa).
GPa nm = J/m^2 = N/m. Also sized: second-order strain effects, composition,
temperature, misfit dislocations and surface ripples of a stressed layer.
"""
import numpy as np
from scipy.constants import e as charge
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import lil_matrix
from scipy.sparse.linalg import spsolve


def biaxial(c11, c12):
    return c11 + c12 - 2 * c12**2 / c11


def balanced_constant(A1, t1, a1, A2, t2, a2):
    top = A1 * t1 * a1 * a2**2 + A2 * t2 * a2 * a1**2
    return top / (A1 * t1 * a2**2 + A2 * t2 * a1**2)


def weighted_mean(A, t, a, power):
    w = A * t / a**power
    return np.sum(w * a) / np.sum(w)


def density(c11, c12, exx, eyy, ezz):
    """Cubic elastic energy density without shear."""
    return (0.5 * c11 * (exx**2 + eyy**2 + ezz**2)
            + c12 * (exx * eyy + eyy * ezz + ezz * exx))


def quadratic_minimum(f, start, h=1e-2):
    """Finite-difference Newton step, exact for a quadratic function."""
    x = np.array(start, float)
    d = h * np.eye(len(x))
    g = np.array([(f(x + p) - f(x - p)) / (2 * h) for p in d])
    H = np.array([[(f(x + p + q) - f(x + p - q) - f(x - p + q)
                    + f(x - p - q)) / (4 * h * h) for q in d] for p in d])
    assert np.all(np.linalg.eigvalsh(H) > 0)
    return x - np.linalg.solve(H, g)


def full_minimum(c11, c12, t, a):
    """Minimize over the shared constant and both normal strains."""
    def energy(x):
        s = (x[0] - a) / a
        return np.sum(t * density(c11, c12, s, s, x[1:]))
    x = quadratic_minimum(energy, [np.mean(a) + 0.01, 0.0, 0.0])
    return x, energy(x)


def ripple_compliance(c11, c12, c44):
    """S in (surface displacement) = S (shear traction)/k, closed form,
    for a uniform half space and a wavevector along a cube axis."""
    det = c11**2 - c12**2
    b11, b12, b66 = c11 / det, -c12 / det, 1 / c44
    return b11 * np.sqrt(2 + (2 * b12 + b66) / b11)


def ripple_compliance_fe(c11, c12, c44, depth=20.0, n=2000):
    """Same S from a finite-element half space with k = 1 and unit traction.
    Displacements: ux = U(z) sin x, uz = W(z) cos x; clamped far below."""
    dz = depth / n
    D = np.array([[c11, c12, 0], [c12, c11, 0], [0, 0, c44]])
    B = np.array([[0.5, 0, 0.5, 0], [0, -1 / dz, 0, 1 / dz],
                  [-1 / dz, -0.5, 1 / dz, -0.5]])
    block = B.T @ D @ B * dz
    K = lil_matrix((2 * n + 2, 2 * n + 2))
    for j in range(n):
        K[2*j:2*j+4, 2*j:2*j+4] = K[2*j:2*j+4, 2*j:2*j+4].toarray() + block
    load = np.zeros(2 * n)
    load[-2] = 1.0
    return spsolve(K.tocsr()[2:, 2:].tocsc(), load)[-2]


# ---- large-misfit test case: different weightings are clearly distinct ----
ta, tt = np.array([0.50, 0.60]), np.array([3.0, 5.0])
tc11, tc12 = np.array([150.0, 90.0]), np.array([60.0, 45.0])
tA = biaxial(tc11, tc12)
x, emin = full_minimum(tc11, tc12, tt, ta)
formula = balanced_constant(tA[0], tt[0], ta[0], tA[1], tt[1], ta[1])
assert abs(x[0] - formula) < 1e-8
assert np.allclose(x[1:], -2 * tc12 / tc11 * (x[0] - ta) / ta, atol=1e-8)
tK = tA * tt / ta**2
assert np.isclose(emin, tK[0] * tK[1] / tK.sum() * (ta[0] - ta[1])**2,
                  rtol=1e-7)
cell = quadratic_minimum(
    lambda y: np.sum(tA * tt * ta**2 * ((y[0] - ta) / ta)**2), [0.53])[0]
force = brentq(lambda y: np.sum(tA * tt * (y - ta) / ta), *ta, xtol=1e-14)
assert abs(cell - weighted_mean(tA, tt, ta, 0)) < 1e-8
assert abs(force - weighted_mean(tA, tt, ta, 1)) < 1e-10
assert min(abs(cell - formula), abs(force - formula)) > 1e-3

# ---- example: rough typical constants: a (nm), C11, C12, C44 (GPa), and
# linear thermal expansion (1/K) ----
GaAs = np.array([0.5653, 119.0, 54.0, 59.0, 6.0e-6])
InAs = np.array([0.6058, 83.0, 45.0, 40.0, 4.5e-6])
GaP = np.array([0.5451, 141.0, 62.0, 70.0, 5.0e-6])
x_in, y_p = 0.15, 0.20
t = np.array([8.0, 10.0])
a_s = GaAs[0]


def layers(x_indium, y_phosphorus):
    return np.array([GaAs + x_indium * (InAs - GaAs),
                     GaAs + y_phosphorus * (GaP - GaAs)])


mat = layers(x_in, y_p)
a, c11, c12, c44, alpha = mat.T
A = biaxial(c11, c12)
a0 = balanced_constant(A[0], t[0], a[0], A[1], t[1], a[1])
strain = (a_s - a) / a
stress = A * strain
K = A * t / a**2
e_min = K[0] * K[1] / K.sum() * (a[0] - a[1])**2
e_sub = np.sum(A * t * strain**2)
assert np.isclose(e_sub, e_min + K.sum() * (a_s - a0)**2, rtol=1e-10)
net = (a0 - a_s) / a_s

t2_balance = (t[0] * A[0] * (a[0] - a_s) * a[1]**2
              / (A[1] * (a_s - a[1]) * a[0]**2))
xb, _ = full_minimum(c11, c12, np.array([t[0], t2_balance]), a)
assert abs(xb[0] - a_s) < 1e-8

# reference-area ambiguity, against its second-order estimate
means = [weighted_mean(A, t, a, p) for p in (0, 1, 2)]
w = A * t / np.sum(A * t)
spread = means[0] - a0
spread_estimate = 2 * w[0] * w[1] * (a[0] - a[1])**2 / means[0]
assert abs(spread / spread_estimate - 1) < 0.05
thickness_mean = np.sum(t * a) / np.sum(t)

# anharmonic energy A t e^2 (1 + beta e), beta a round model value
beta = -3.0


def anharmonic_energy(y):
    s = (y - a) / a
    return np.sum(A * t * s**2 * (1 + beta * s))


res = minimize_scalar(anharmonic_energy, bounds=(a[1], a[0]),
                      method="bounded", options={"xatol": 1e-11})
anh_shift = (res.x - a0) / a0
anh_estimate = -1.5 * beta * np.sum(w * ((a0 - a) / a)**2)
assert abs(anh_shift / anh_estimate - 1) < 0.10  # next order in strain

# composition error and growth temperature
m = layers(x_in + 0.01, y_p)
mA = biaxial(m[:, 1], m[:, 2])
comp_shift = (balanced_constant(mA[0], t[0], m[0, 0],
                                mA[1], t[1], m[1, 0]) - a0) / a_s
dT = 600.0
ah, ash = a * (1 + alpha * dT), a_s * (1 + GaAs[4] * dT)
net_hot = balanced_constant(A[0], t[0], ah[0], A[1], t[1], ah[1]) / ash - 1

# dislocations: elastic release per strain along one axis is A f
f_test, step = 0.01, 1e-5


def relaxed_density(exx):
    return minimize_scalar(lambda z: density(c11[0], c12[0], exx, f_test, z),
                           bracket=(-0.02, 0.0), tol=1e-10).fun


slope = (relaxed_density(f_test + step)
         - relaxed_density(f_test - step)) / (2 * step)
assert np.isclose(slope, A[0] * f_test, rtol=1e-5)


def critical_thickness(modulus, f, c):
    """Energy balance for 60-degree dislocations, isotropic line energy."""
    G = (c[1] - c[2] + 3 * c[3]) / 5
    B = (c[1] + 2 * c[2]) / 3
    nu = (3 * B - 2 * G) / (2 * (3 * B + G))
    b = a_s / np.sqrt(2)
    pre = G * b**2 * (1 - nu / 4) / (4 * np.pi * (1 - nu))
    return brentq(lambda h: modulus * abs(f) * b / 2 * h
                  - pre * (np.log(h / b) + 1), b, 1e7)


h_well = critical_thickness(A[0], strain[0], mat[0])
A_mean = np.sum(A * t) / t.sum()
# whole stack: complete periods only, driven by A_mean*|net|. The net force
# sum(stress*t) is larger and gives about 46 periods; a stack that ends on a
# well reaches the balance earlier, at about 42 (A_mean*|net|) or 30 (net force)
h_stack = critical_thickness(A_mean, net, np.average(mat, axis=0, weights=t))
periods = int(h_stack // t.sum())

# surface ripples: closed-form compliance against the finite-element solution
E_iso, nu_iso = 100.0, 0.3
lam = E_iso * nu_iso / ((1 + nu_iso) * (1 - 2 * nu_iso))
mu = E_iso / (2 * (1 + nu_iso))
S_iso_fe = ripple_compliance_fe(lam + 2 * mu, lam, mu)
assert np.isclose(S_iso_fe, 2 * (1 - nu_iso**2) / E_iso, rtol=1e-3)
S = np.array([ripple_compliance(*row[1:4]) for row in mat])
S_fe = np.array([ripple_compliance_fe(*row[1:4]) for row in mat])
assert np.allclose(S, S_fe, rtol=1e-3)
gamma = 0.7  # J/m^2, rough surface energy
ripple = 2 * np.pi * gamma / (S * stress**2)  # J/m^2 / GPa = nm


def ripple_energy(wavelength, i):
    """Energy change per area and squared amplitude, numerical compliance."""
    k = 2 * np.pi / wavelength
    return gamma * k**2 / 4 - S_fe[i] * stress[i]**2 * k / 4


for i in (0, 1):
    assert ripple_energy(0.98 * ripple[i], i) > 0
    assert ripple_energy(1.02 * ripple[i], i) < 0

print(f"Large-misfit test: full minimum {x[0]:.6f} nm, formula {formula:.6f} nm")
print(f"  same case, per-cell energy {cell:.6f} nm, linear force {force:.6f} nm")
print("Rough inputs: a (nm), C11, C12, C44 (GPa), expansion (1e-6/K)")
for name, q in (("GaAs", GaAs), ("InAs", InAs), ("GaP", GaP)):
    print(f"  {name}: {q[0]:.4f}, {q[1]:.0f}, {q[2]:.0f}, {q[3]:.0f}, {q[4]*1e6:.1f}")
print(f"In fraction of well {x_in:.2f}, P fraction of barrier {y_p:.2f}")
for i, name in enumerate(("well", "barrier")):
    print(f"{name}: thickness {t[i]:.1f} nm, free constant {a[i]:.6f} nm")
    print(f"  C11 {c11[i]:.2f}, C12 {c12[i]:.2f}, C44 {c44[i]:.2f}, A {A[i]:.2f} GPa")
    print(f"  K = A t/a^2: {K[i]:.1f} GPa/nm")
    print(f"  on GaAs: strain {100*strain[i]:.4f} %, stress {stress[i]:.4f} GPa")
print(f"Balanced constant a0: {a0:.6f} nm = {10*a0:.5f} angstrom")
print(f"Net strain (a0-a_s)/a_s: {net:.3e}")
print(f"Thickness-only mean: {thickness_mean:.6f} nm")
print(f"  its relative offset from GaAs: {thickness_mean/a_s-1:.3e}")
print(f"Barrier thickness for exact balance: {t2_balance:.3f} nm")
print(f"Minimum energy: {e_min:.5f} J/m^2 = {e_min/charge*1e-18:.4f} eV/nm^2")
print(f"Energy on GaAs: {e_sub:.5f} J/m^2, excess {e_sub-e_min:.3e} J/m^2")
print(f"Net force per width on GaAs: {np.sum(stress*t):.4f} N/m")
print(f"Means, weights At, At/a, At/a^2: {means[0]:.6f}, {means[1]:.6f}, {means[2]:.6f} nm")
print(f"First minus third, relative: {spread/a0:.3e}, estimate {spread_estimate/a0:.3e}")
print(f"Anharmonic beta {beta:.1f}: relative shift {anh_shift:.3e}, estimate {anh_estimate:.3e}")
print(f"In fraction +0.01: relative shift of a0 {comp_shift:.3e}")
print(f"Heating by {dT:.0f} K: net strain {net_hot:.3e}, change {net_hot-net:.3e}")
print(f"Rough critical thickness, well alone: {h_well:.1f} nm")
print(f"Rough critical thickness, complete periods, mean A times net strain as drive: {h_stack:.0f} nm, {periods} periods")
print(f"Rough surface energy: {gamma:.2f} J/m^2")
print(f"Ripple compliance S, well: {S[0]:.6f} 1/GPa, finite elements {S_fe[0]:.6f}")
print(f"Ripple compliance S, barrier: {S[1]:.6f} 1/GPa, finite elements {S_fe[1]:.6f}")
print(f"Critical ripple wavelength along a cube axis, uniform half space: well {ripple[0]:.0f} nm, barrier {ripple[1]:.0f} nm")
print("all tests passed")
```

Running it gives:

```
Large-misfit test: full minimum 0.539136 nm, formula 0.539136 nm
  same case, per-cell energy 0.548077 nm, linear force 0.543554 nm
Rough inputs: a (nm), C11, C12, C44 (GPa), expansion (1e-6/K)
  GaAs: 0.5653, 119, 54, 59, 6.0
  InAs: 0.6058, 83, 45, 40, 4.5
  GaP: 0.5451, 141, 62, 70, 5.0
In fraction of well 0.15, P fraction of barrier 0.20
well: thickness 8.0 nm, free constant 0.571375 nm
  C11 113.60, C12 52.65, C44 56.15, A 117.45 GPa
  K = A t/a^2: 2878.0 GPa/nm
  on GaAs: strain -1.0632 %, stress -1.2487 GPa
barrier: thickness 10.0 nm, free constant 0.561260 nm
  C11 123.40, C12 55.60, C44 61.20, A 128.90 GPa
  K = A t/a^2: 4091.8 GPa/nm
  on GaAs: strain 0.7198 %, stress 0.9278 GPa
Balanced constant a0: 0.565437 nm = 5.65437 angstrom
Net strain (a0-a_s)/a_s: 2.418e-04
Thickness-only mean: 0.565756 nm
  its relative offset from GaAs: 8.059e-04
Barrier thickness for exact balance: 10.576 nm
Minimum energy: 0.17287 J/m^2 = 1.0790 eV/nm^2
Energy on GaAs: 0.17300 J/m^2, excess 1.303e-04 J/m^2
Net force per width on GaAs: -0.7117 N/m
Means, weights At, At/a, At/a^2: 0.565525, 0.565481, 0.565437 nm
First minus third, relative: 1.554e-04, estimate 1.560e-04
Anharmonic beta -3.0: relative shift 3.488e-04, estimate 3.491e-04
In fraction +0.01: relative shift of a0 2.726e-04
Heating by 600 K: net strain 1.161e-04, change -1.257e-04
Rough critical thickness, well alone: 12.9 nm
Rough critical thickness, complete periods, mean A times net strain as drive: 1133 nm, 62 periods
Rough surface energy: 0.70 J/m^2
Ripple compliance S, well: 0.018290 1/GPa, finite elements 0.018290
Ripple compliance S, barrier: 0.016726 1/GPa, finite elements 0.016726
Critical ripple wavelength along a cube axis, uniform half space: well 154 nm, barrier 305 nm
all tests passed
```
